\section*{Third-law entropy of a monatomic vapour and the degeneracy inferred from it}

\subsection*{Premises and conventions}

Entropy $S$, enthalpy $H$, heat capacity $C_p$ and volume $V$ are molar quantities, $R=N_{\mathrm A}k_{\mathrm B}$ is the gas constant and $h$ is Planck's constant. The standard entropy of a gas at the standard pressure $p^\circ=100$ kPa is defined by
\begin{equation}\label{eq:def}
S^\circ(T)=\lim_{p'\to0}\left[S(T,p')+R\ln\frac{p'}{p^\circ}\right],
\end{equation}
which for an ideal gas is its entropy at $p^\circ$. The results hold for a metallic element under the following premises.

\begin{enumerate}
\item The entropy of the crystal tends to zero as $T\to0$ (third law). The nuclear spins are randomly oriented in every phase, and their constant entropy is left out throughout.
\item The substance is heated reversibly at a constant pressure $p$. It melts at $T_m$, boils at $T_v$ and has no other transition, so $p$ is the vapour pressure at $T_v$.
\item Up to a temperature $T_1$ the heat capacity is $C_p=\gamma T+\beta T^3$, the sum of an electronic term and Debye's lattice term. The Debye temperature $\theta$ is defined by $\beta=12\pi^4R/(5\theta^3)$.
\item At pressures $p'\le p$ the vapour obeys $V=RT/p'+B(T)$, with Berthelot's second virial coefficient
\begin{equation}\label{eq:B}
B(T)=\frac{9RT_c}{128\,p_c}\left(1-\frac{6T_c^2}{T^2}\right)=b-\frac{a}{T^2},
\end{equation}
where the critical constants $T_c$ and $p_c$ are parameters, $b=9RT_c/(128p_c)$ and $a=27RT_c^3/(64p_c)$.
\item At vanishing pressure the vapour is a Boltzmann gas of free atoms of mass $m$, with a single populated electronic level of degeneracy $g$.
\item The heat capacity of the crystal has the readings $C_0$ at $T_0=T_1/2$ and $C_j$ at $T_j=T_1e^{(j-1)\eta}$, where $j=1,\dots,9$ and $\eta=\frac18\ln(T_m/T_1)$. On each of the intervals $[T_1,T_3],\dots,[T_7,T_9]$ it is represented by the parabola in $\ln T$ through the three readings. The liquid has a constant heat capacity $C_l$. The virial coefficient has the readings $B_{\mathrm I}$ and $B_{\mathrm{II}}$ at $T_{\mathrm I}<T_{\mathrm{II}}$.
\end{enumerate}

\subsection*{Statements}

\paragraph{Statement 1 (calorimetric entropy).}
Under premises 1 to 4, with the enthalpies of melting $\Delta H_m$ and of vaporisation $\Delta H_v$,
\begin{equation}\label{eq:S}
S^\circ(T_v)=S(T_1)+\int_{T_1}^{T_v}\frac{C_p}{T}\,dT+\frac{\Delta H_m}{T_m}+\frac{\Delta H_v}{T_v}+R\ln\frac{p}{p^\circ}+p\left.\frac{dB}{dT}\right|_{T_v}.
\end{equation}
The extrapolated part is
\begin{equation}\label{eq:low}
S(T_1)=\gamma T_1+\frac{\beta T_1^3}{3}=\frac{C_p(T_1)}{3}+\frac{2\gamma T_1}{3},
\end{equation}
which reduces to $C_p(T_1)/3$ for $\gamma=0$. The ideality correction is
\begin{equation}\label{eq:id}
p\left.\frac{dB}{dT}\right|_{T_v}=\frac{2ap}{T_v^3}=\frac{27}{32}\,R\left(\frac{T_c}{T_v}\right)^3\frac{p}{p_c}.
\end{equation}

\paragraph{Statement 2 (inversion).}
Under premises 1 to 6 the readings fix the parameters of crystal and vapour as
\begin{equation}\label{eq:gb}
\gamma=\frac{8C_0-C_1}{3T_1},\qquad \beta=\frac{4(C_1-2C_0)}{3T_1^3},
\end{equation}
\begin{equation}\label{eq:ab}
a=\frac{B_{\mathrm{II}}-B_{\mathrm I}}{T_{\mathrm I}^{-2}-T_{\mathrm{II}}^{-2}},\qquad
b=\frac{T_{\mathrm{II}}^2B_{\mathrm{II}}-T_{\mathrm I}^2B_{\mathrm I}}{T_{\mathrm{II}}^2-T_{\mathrm I}^2}.
\end{equation}
The entropy of the real vapour at $T_v$ and $p$ is
\begin{equation}\label{eq:Q}
Q=\sum_{j=0}^{9}w_jC_j+C_l\ln\frac{T_v}{T_m}+\frac{\Delta H_m}{T_m}+\frac{\Delta H_v}{T_v},
\end{equation}
with the weights $w_0=16/9$, $w_1=1/9+\eta/3$, $w_2=w_4=w_6=w_8=4\eta/3$, $w_3=w_5=w_7=2\eta/3$ and $w_9=\eta/3$. The degeneracy follows from
\begin{equation}\label{eq:Y}
Y\equiv R\ln g=Q+R\ln\frac{p}{p^\circ}+\frac{2ap}{T_v^3}-S_t,
\end{equation}
where $S_t$ is the translational (Sackur--Tetrode) entropy
\begin{equation}\label{eq:St}
S_t=R\left[\ln\frac{k_{\mathrm B}T_v}{p^\circ\Lambda^3}+\frac52\right],\qquad \Lambda=\frac{h}{\sqrt{2\pi mk_{\mathrm B}T_v}}.
\end{equation}

\paragraph{Statement 3 (errors).}
Let each reading $x$ carry an independent error of zero mean and standard deviation $u(x)$, with $u_j=u(C_j)$ and $u_B=u(B_{\mathrm I})=u(B_{\mathrm{II}})$. Let all heat capacities and enthalpies share in addition a calibration factor $1+\varepsilon$, where $\varepsilon$ is independent of the other errors and has zero mean and standard deviation $u_\varepsilon$. The mass and all temperatures except $T_v$ are taken as free of error. To first order in the errors,
\begin{equation}\label{eq:uY}
\begin{split}
u(Y)^2={}&\sum_{j=0}^{9}w_j^2u_j^2+\left(\ln\frac{T_v}{T_m}\right)^2u(C_l)^2+\frac{u(\Delta H_m)^2}{T_m^2}+\frac{u(\Delta H_v)^2}{T_v^2}\\
&+\left(\frac Rp+\frac{2a}{T_v^3}\right)^2u(p)^2+D^2u(T_v)^2+\left(\frac{2p}{T_v^3}\right)^2u(a)^2+Q^2u_\varepsilon^2,
\end{split}
\end{equation}
where
\begin{equation}\label{eq:D}
D=\frac1{T_v}\left(C_l-\frac{\Delta H_v}{T_v}-\frac{6ap}{T_v^3}-\frac52R\right).
\end{equation}
The parameters of the crystal have
\begin{equation}\label{eq:ugb}
\begin{split}
u(\gamma)^2&=\frac{64u_0^2+u_1^2}{9T_1^2}+\gamma^2u_\varepsilon^2,\qquad
u(\beta)^2=\frac{16(4u_0^2+u_1^2)}{9T_1^6}+\beta^2u_\varepsilon^2,\\
\operatorname{cov}(\gamma,\beta)&=-\frac{4(16u_0^2+u_1^2)}{9T_1^4}+\gamma\beta u_\varepsilon^2,
\end{split}
\end{equation}
and those of the vapour have
\begin{equation}\label{eq:uab}
u(a)=\frac{\sqrt2\,u_B}{T_{\mathrm I}^{-2}-T_{\mathrm{II}}^{-2}},\qquad
u(b)=\frac{u_B\sqrt{T_{\mathrm I}^4+T_{\mathrm{II}}^4}}{T_{\mathrm{II}}^2-T_{\mathrm I}^2}.
\end{equation}
The relative uncertainties of $g$ and $\theta$ are $u(g)/g=u(Y)/R$ and $u(\theta)/\theta=u(\beta)/(3\beta)$.

\subsection*{Data for a model of sodium}

The substance is a model of sodium with the atomic mass $m=22.99$ amu. All readings are made for the exercise and rounded as data are, so the values inferred from them belong to the model. The unknowns are $\gamma$, $\beta$, $\theta$, $a$, $b$ and $g$.

With $T_1=4$ K and $T_m=370$ K the logarithmic step is $\eta=0.5659$. The crystal has the following heat capacities, in $\mathrm{J\,mol^{-1}\,K^{-1}}$.

\begin{center}
\begin{tabular}{ccc|ccc}
$j$ & $T_j$ (K) & $C_j$ & $j$ & $T_j$ (K) & $C_j$\\
\hline
0 & $2.000$ & $0.00698$ & 5 & $38.47$ & $12.6$\\
1 & $4.000$ & $0.0390$ & 6 & $67.75$ & $20.1$\\
2 & $7.044$ & $0.192$ & 7 & $119.3$ & $24.1$\\
3 & $12.40$ & $1.01$ & 8 & $210.1$ & $26.5$\\
4 & $21.85$ & $4.65$ & 9 & $370.0$ & $31.0$
\end{tabular}
\end{center}

The liquid has $C_l=30.0\ \mathrm{J\,mol^{-1}\,K^{-1}}$. Each heat capacity has an independent relative uncertainty of $0.5\,\%$, and the calibration uncertainty is $u_\varepsilon=0.2\,\%$. The remaining readings, with their independent standard uncertainties, are these.

\begin{center}
\begin{tabular}{ll}
Quantity & Reading\\
\hline
$\Delta H_m$ & $(2.60\pm0.02)\ \mathrm{kJ\,mol^{-1}}$\\
$\Delta H_v$ & $(97.1\pm0.3)\ \mathrm{kJ\,mol^{-1}}$\\
$T_v$ & $(1100.0\pm0.5)$ K\\
$p$ & $(48.6\pm0.3)$ kPa\\
$B_{\mathrm I}$ at $T_{\mathrm I}=1000$ K & $(-2130\pm30)\ \mathrm{cm^3\,mol^{-1}}$\\
$B_{\mathrm{II}}$ at $T_{\mathrm{II}}=1400$ K & $(-1070\pm30)\ \mathrm{cm^3\,mol^{-1}}$
\end{tabular}
\end{center}

\subsection*{Inferred parameters}

\paragraph{Crystal.}
Equations \eqref{eq:gb} and \eqref{eq:ugb} give
\begin{equation}
\begin{split}
\gamma&=(1.40\pm0.03)\ \mathrm{mJ\,mol^{-1}\,K^{-2}},\\
\beta&=(0.522\pm0.004)\ \mathrm{mJ\,mol^{-1}\,K^{-4}},
\end{split}
\end{equation}
with the correlation coefficient $\operatorname{cov}(\gamma,\beta)/[u(\gamma)u(\beta)]=-0.77$. The Debye temperature is $\theta=(155.0\pm0.4)$ K.

\paragraph{Vapour.}
Equations \eqref{eq:ab} and \eqref{eq:uab} give $a=(2164\pm87)\ \mathrm{m^3\,K^2\,mol^{-1}}$ and $b=(34\pm69)\ \mathrm{cm^3\,mol^{-1}}$. The value $b=0$ lies within one standard uncertainty, and $T_c^2=a/(6b)$ diverges as $b\to0$, so at this level the readings set no upper bound on $T_c$. The correction \eqref{eq:id} depends on the critical constants through the combination $T_c^3/p_c=64a/(27R)$, which the readings fix at $(617\pm25)\ \mathrm{K^3\,Pa^{-1}}$.

\paragraph{Entropy.}
The terms of \eqref{eq:S} and the square roots of the terms of \eqref{eq:uY} follow, all in $\mathrm{J\,mol^{-1}\,K^{-1}}$.

\begin{center}
\begin{tabular}{lr|lr}
Term of $S^\circ$ & Value & Source of error & Contribution\\
\hline
Extrapolation to $T_1$ & $0.017$ & $C_0,\dots,C_9$ & $0.140$\\
Crystal, $T_1$ to $T_m$ & $58.897$ & $C_l$ & $0.163$\\
Melting & $7.027$ & $\Delta H_m$ & $0.054$\\
Liquid, $T_m$ to $T_v$ & $32.687$ & $\Delta H_v$ & $0.273$\\
Vaporisation & $88.273$ & $p$ & $0.052$\\
$R\ln(p/p^\circ)$ & $-5.999$ & $T_v$ & $0.036$\\
Ideality correction & $0.158$ & $a$ & $0.006$\\
 & & Calibration & $0.374$\\
\hline
$S^\circ(T_v)$ & $181.059$ & $u(Y)$ & $0.517$
\end{tabular}
\end{center}

The first five terms add up to $Q=186.90\ \mathrm{J\,mol^{-1}\,K^{-1}}$. The extrapolation and the ideality correction are each smaller than $u(Y)$, and the calibration is the largest single contribution to $u(Y)$.

\paragraph{Degeneracy.}
Equation \eqref{eq:St} gives $S_t=175.09\ \mathrm{J\,mol^{-1}\,K^{-1}}$, so that
\begin{equation}
Y=(5.97\pm0.52)\ \mathrm{J\,mol^{-1}\,K^{-1}},\qquad g=2.05\pm0.13.
\end{equation}
The distances of $Y$ from $R\ln1$, $R\ln2$ and $R\ln3$ are $11.5$, $0.4$ and $6.1$ times $u(Y)$, and larger integers lie farther away. Hence $g=2$ is the one integer compatible with the readings within three standard uncertainties.

The values of $Y$ for $g=2$ and $g=3$ differ by $R\ln\frac32$. With $u_{\mathrm{ind}}^2$ denoting the right side of \eqref{eq:uY} without its last term, this gap is at least $3u(Y)$ as long as
\begin{equation}
u_\varepsilon\le\frac1Q\sqrt{\left(\frac R3\ln\frac32\right)^2-u_{\mathrm{ind}}^2}=0.57\,\%.
\end{equation}
If premise 1 is relaxed to allow a residual entropy $S_r$, the right sides of \eqref{eq:S} and \eqref{eq:Y} gain the term $S_r$. The number inferred above is then $g\,e^{-S_r/R}$, so its identification with $g$ rests on the third law.

\subsection*{Proofs}

\paragraph{Proof of Statement 1.}
Reversible heating at constant pressure gives $dS=C_p\,dT/T$ within a phase. By premises 1 and 3,
\begin{equation}
S(T_1)=\int_0^{T_1}(\gamma+\beta T^2)\,dT=\gamma T_1+\frac{\beta T_1^3}{3},
\end{equation}
and substituting $\beta T_1^3=C_p(T_1)-\gamma T_1$ gives the second form of \eqref{eq:low}. At a transition the two phases have equal molar Gibbs energies, so $\Delta H-T\Delta S=0$ and the entropy rises by $\Delta H/T$. The first four terms of \eqref{eq:S} therefore add up to $S(T_v,p)$, the entropy of the real vapour.

A Maxwell relation and premise 4 give
\begin{equation}
\left(\frac{\partial S}{\partial p'}\right)_T=-\left(\frac{\partial V}{\partial T}\right)_{p'}=-\frac R{p'}-\frac{dB}{dT}.
\end{equation}
The sum $S(T,p')+R\ln(p'/p^\circ)+p'\,dB/dT$ is thus independent of $p'$. By \eqref{eq:def} its limit for $p'\to0$ is $S^\circ(T)$, and its value at $p'=p$, $T=T_v$ is the right side of \eqref{eq:S}. Differentiating \eqref{eq:B} gives $dB/dT=2a/T^3=27RT_c^3/(32p_cT^3)$, which is \eqref{eq:id}.

\paragraph{Proof of Statement 2.}
Premise 3 at $T_1/2$ and $T_1$ reads $8C_0=4\gamma T_1+\beta T_1^3$ and $C_1=\gamma T_1+\beta T_1^3$, with the solution \eqref{eq:gb}. Inserting it in \eqref{eq:low} gives
\begin{equation}\label{eq:lowC}
S(T_1)=\frac{16C_0+C_1}{9}.
\end{equation}
Equation \eqref{eq:B} at $T_{\mathrm I}$ and $T_{\mathrm{II}}$ is a pair of linear equations for $a$ and $b$, with the solution \eqref{eq:ab}.

On the interval centred on $T_j$, with $j$ even, put $z=\eta^{-1}\ln(T/T_j)$, so that $dT/T=\eta\,dz$. The parabola of premise 6 integrates to Simpson's rule,
\begin{equation}\label{eq:simp}
\begin{split}
&\eta\int_{-1}^{1}\left[C_j+\frac{C_{j+1}-C_{j-1}}2\,z+\frac{C_{j+1}-2C_j+C_{j-1}}2\,z^2\right]dz\\
&\qquad=\frac\eta3\left(C_{j-1}+4C_j+C_{j+1}\right).
\end{split}
\end{equation}
Adding the four intervals and \eqref{eq:lowC} gives the weights $w_j$. The liquid contributes $C_l\ln(T_v/T_m)$, which completes \eqref{eq:Q}.

By premise 5, $N$ atoms in a volume $\mathcal V$ have the partition function $(g\mathcal V/\Lambda^3)^N/N!$, with $\Lambda$ taken at the temperature $T$. For large $N$, Stirling's formula gives the Helmholtz energy
\begin{equation}
A=-Nk_{\mathrm B}T\left[\ln\frac{g\mathcal V}{N\Lambda^3}+1\right].
\end{equation}
Since $\Lambda^{-3}\propto T^{3/2}$, the entropy is $-\partial A/\partial T=Nk_{\mathrm B}\{\ln[g\mathcal V/(N\Lambda^3)]+\frac52\}$. Setting $N=N_{\mathrm A}$, $T=T_v$ and $\mathcal V/N=k_{\mathrm B}T_v/p^\circ$ gives $S^\circ=S_t+R\ln g$, and equating this to \eqref{eq:S} gives \eqref{eq:Y}.

\paragraph{Proof of Statement 3.}
To first order, a reading $x_i$ has the error $e_i+\varepsilon x_i$ if it is a heat capacity or an enthalpy, and $e_i$ otherwise, where $e_i$ is its independent error. A function $f$ of the readings then has the error
\begin{equation}
\sum_i\frac{\partial f}{\partial x_i}\,e_i+\varepsilon K_f,\qquad K_f={\sum_i}'x_i\frac{\partial f}{\partial x_i},
\end{equation}
where the primed sum runs over the heat capacities and enthalpies. Products of distinct errors average to zero, so two functions $f$ and $\tilde f$ have
\begin{equation}\label{eq:cov}
\operatorname{cov}(f,\tilde f)=\sum_i\frac{\partial f}{\partial x_i}\frac{\partial\tilde f}{\partial x_i}\,u(x_i)^2+K_fK_{\tilde f}\,u_\varepsilon^2,
\end{equation}
and $u(f)^2=\operatorname{cov}(f,f)$.

The quantities $\gamma$, $\beta$ and $Q$ are linear and homogeneous in the calorimetric readings, while $a$, $b$ and the other terms of \eqref{eq:Y} do not contain them. Therefore $K_\gamma=\gamma$, $K_\beta=\beta$, $K_Y=Q$ and $K_a=K_b=0$. Inserting the coefficients of \eqref{eq:gb} and \eqref{eq:ab} in \eqref{eq:cov} gives \eqref{eq:ugb} and \eqref{eq:uab}.

The derivatives of $Y$ with respect to the calorimetric readings are their coefficients in \eqref{eq:Q}. The reading $C_1$ enters both \eqref{eq:lowC} and \eqref{eq:simp}, so its two coefficients are added in $w_1$ before squaring. The pressure enters the logarithm and the ideality correction, giving $\partial Y/\partial p=R/p+2a/T_v^3$. The two virial readings enter through $a$, with $\partial Y/\partial a=2p/T_v^3$.

The temperature $T_v$ enters the liquid term, the vaporisation term, the ideality correction and $-S_t$. Their derivatives are $C_l/T_v$, $-\Delta H_v/T_v^2$, $-6ap/T_v^4$ and $-5R/(2T_v)$, which add up to \eqref{eq:D}. With these derivatives \eqref{eq:cov} becomes \eqref{eq:uY}. Finally, $g=e^{Y/R}$ and $\theta\propto\beta^{-1/3}$ give $dg/g=dY/R$ and $d\theta/\theta=-d\beta/(3\beta)$, and hence the stated relative uncertainties.